**Contact trace and quadrupole splitting at a nucleus**

The Hessian H of the external electrostatic potential at a nucleus has trace 4πn(0), where n(0) is the electron density there; the NMR field gradient V is its traceless part. The trace gives the common shift (2π/3)Z n(0)⟨r²⟩, with Z the nuclear charge and ⟨r²⟩ the mean square charge radius, while V and the quadrupole moment Q split the spin levels. For boron in BF3 at the Hartree-Fock level, the program asserts that finite differences of the potential agree with the shell integral, contact term and nuclear sum. It also asserts the contact energy of a uniform spherical nucleus in a 1s density, including the first correction in nuclear radius at fixed point-nucleus density. Explicit matrices for a proton in a p3/2 orbital test the spin-operator form of the quadrupole tensor and the spin-3/2 levels, for a generic tensor and for the raw BF3 Hessian. The output shows a common shift of about 9600 MHz beside a quadrupole splitting of about 1.7 MHz, using rough nuclear inputs for boron-11. With these values, using the raw H_zz in place of V_zz would make the splitting about 800 times too large. The figures are not converged in the boron basis: adding tight s, p and d functions at the Hartree-Fock level raises the common shift to about 10000 MHz, lowers the splitting to about 1.55 MHz and raises this factor to about 900. The B4+ comparison shows a contact density 3.8% below the analytic value in the Gaussian basis used for boron.

## Numerical verification

```python
# Result under test: the Hessian H_ij of the external potential at a nucleus has
# trace 4*pi*n(0), not zero. Its traceless part V_ij splits the nuclear spin
# levels; the trace gives the common shift (2*pi/3)*Z*n(0)*<r^2>.
# n: electron number density; Z: nuclear charge; Q: quadrupole moment / e;
# <r^2>: mean square nuclear charge radius. Hartree atomic units inside.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, dft

a0 = const.physical_constants["Bohr radius"][0]
hartree_MHz = const.physical_constants["hartree-hertz relationship"][0] / 1e6
Z = 5
bond_angstrom = 1.31
bond = bond_angstrom * 1e-10 / a0
Q_barn, radius_fm = 0.04, 2.4
Q = Q_barn * 1e-28 / a0**2
r2 = (radius_fm * 1e-15 / a0)**2

# --- Electronic structure of BF3, boron at the origin, C3 axis along z ---
angles = 2 * np.pi * np.arange(3) / 3
fluorines = bond * np.array([[np.cos(t), np.sin(t), 0.0] for t in angles])
atoms = [["B", (0.0, 0.0, 0.0)]] + [["F", tuple(p)] for p in fluorines]
mol = gto.M(atom=atoms, unit="Bohr", verbose=0,
            basis={"B": "unc-cc-pvtz", "F": "cc-pvtz"})
mf = scf.RHF(mol)
mf.conv_tol = 1e-10
energy = mf.kernel()
assert mf.converged
D = mf.make_rdm1()


def density(molecule, dm, points):
    ao = molecule.eval_gto("GTOval_sph", np.asarray(points))
    return np.einsum("pi,pi->p", ao @ dm, ao)


n0 = density(mol, D, np.zeros((1, 3)))[0]


def potential(point):
    """Potential of all electrons and of the fluorine nuclei."""
    with mol.with_rinv_origin(point):
        electrons = -np.sum(D * mol.intor("int1e_rinv"))
    return electrons + np.sum(9 / np.linalg.norm(fluorines - point, axis=1))


# --- Hessian from its definition: fourth-order finite differences ---
step = 1e-3
center = potential(np.zeros(3))
hess = np.zeros(3)
for k in range(3):
    e = np.zeros(3)
    e[k] = step
    near = potential(e) + potential(-e)
    far = potential(2 * e) + potential(-2 * e)
    hess[k] = (16 * near - far - 30 * center) / (12 * step**2)
trace = hess.sum()
V = hess - trace / 3

# --- Hessian from the shell integral, contact term and nuclear sum ---
grid = dft.gen_grid.Grids(mol)
grid.atom_grid = {"B": (80, 434), "F": (80, 434)}
grid.prune = None
grid.build()
shell = np.zeros(3)
electron_count = 0.0
for start in range(0, len(grid.weights), 20000):
    xyz = grid.coords[start:start + 20000]
    wn = grid.weights[start:start + 20000] * density(mol, D, xyz)
    rr = np.sum(xyz**2, axis=1)
    shell -= np.sum((wn / rr**2.5)[:, None] * (3 * xyz**2 - rr[:, None]), axis=0)
    electron_count += wn.sum()
nuclear = np.sum(9 * (3 * fluorines**2 - bond**2) / bond**5, axis=0)
contact = 4 * np.pi * n0 / 3
assert abs(electron_count - mol.nelectron) < 1e-3
assert abs(trace / (4 * np.pi * n0) - 1) < 1e-5
assert np.max(np.abs(V - shell - nuclear)) < 1e-3
assert np.max(np.abs(hess - shell - nuclear - contact)) < 5e-3
assert abs(V[0] - V[1]) < 1e-4

# --- Contact energy for a cusped 1s density and a uniform spherical nucleus ---
mp.mp.dps = 50
R = mp.mpf(float(np.sqrt(5 * r2 / 3)))


def rise(r):
    """1s electron potential at r minus its value at the origin."""
    return -1 / r + mp.e**(-2 * Z * r) * (Z + 1 / r) + Z


direct = Z * mp.quad(lambda r: 3 * r**2 / R**3 * rise(r), [0, R])
formula = 2 * mp.pi / 3 * Z * (mp.mpf(Z)**3 / mp.pi) * (3 * R**2 / 5)
size_error = float(direct / formula - 1)
ZR = float(Z * R)
assert abs(size_error + 5 * ZR / 6) < ZR**2

# --- Explicit nucleus: one proton in a p3/2 orbital, radius set to one ---
mu, wmu = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
c, f = [g.ravel() for g in np.meshgrid(mu, phi, indexing="ij")]
w = np.repeat(wmu, 16) * 2 * np.pi / 16
s = np.sqrt(1 - c**2)
unit = np.array([s * np.cos(f), s * np.sin(f), c])
yp = -np.sqrt(3 / (8 * np.pi)) * s * np.exp(1j * f)
y0 = np.sqrt(3 / (4 * np.pi)) * c + 0j
ym = np.sqrt(3 / (8 * np.pi)) * s * np.exp(-1j * f)
zero = 0 * y0
psi = np.array([[yp, zero],
                [np.sqrt(2 / 3) * y0, np.sqrt(1 / 3) * yp],
                [np.sqrt(1 / 3) * ym, np.sqrt(2 / 3) * y0],
                [zero, ym]])
M = np.einsum("p,ip,jp,asp,bsp->ijab", w, unit, unit, psi.conj(), psi)
Q_model = (3 * M[2, 2, 0, 0] - np.trace(M[:, :, 0, 0])).real
assert abs(Q_model + 2 / 5) < 1e-12

spin = 1.5
m = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
I_ops = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]
for i in range(3):
    for j in range(3):
        same = float(i == j)
        anti = I_ops[i] @ I_ops[j] + I_ops[j] @ I_ops[i]
        spin_form = 1.5 * anti - same * spin * (spin + 1) * np.eye(4)
        spin_form = Q_model / (spin * (2 * spin - 1)) * spin_form
        assert np.allclose(3 * M[i, j] - same * np.eye(4), spin_form, atol=1e-12)

generic = np.array([[2.0, 0.3, -0.5], [0.3, 1.1, 0.7], [-0.5, 0.7, 3.2]])
for tensor in (generic, np.diag(hess)):
    levels = np.linalg.eigvalsh(0.5 * np.einsum("ij,ijab->ab", tensor, M))
    tr = np.trace(tensor)
    principal = np.linalg.eigvalsh(tensor - np.eye(3) * tr / 3)
    x, y, z = principal[np.argsort(np.abs(principal))]
    eta_test = (x - y) / z
    half = abs(Q_model * z) / 4 * np.sqrt(1 + eta_test**2 / 3)
    expected = tr / 6 + half * np.array([-1, -1, 1, 1])
    assert np.allclose(levels, expected, rtol=0, atol=1e-10)

# --- Contact density in B3+ and basis error in one-electron B4+ ---
ion = gto.M(atom="B 0 0 0", charge=3, basis="unc-cc-pvtz", verbose=0)
ion_mf = scf.RHF(ion)
ion_mf.conv_tol = 1e-11
ion_mf.kernel()
assert ion_mf.converged
n_ion = density(ion, ion_mf.make_rdm1(), np.zeros((1, 3)))[0]
orbital = eigh(ion_mf.get_hcore(), ion_mf.get_ovlp())[1][:, 0]
n_one = density(ion, np.outer(orbital, orbital), np.zeros((1, 3)))[0]
n_one_exact = Z**3 / np.pi
assert abs(n_one / n_one_exact - 1) < 0.1

# --- Worked example ---
common = 2 * np.pi / 3 * Z * n0 * r2 * hartree_MHz
quarter = Q * V[2] / 4 * hartree_MHz
splitting = 2 * abs(quarter)
false_splitting = Q * abs(hess[2]) / 2 * hartree_MHz
radius_change = 0.01
isotope = 2 * np.pi / 3 * Z * (n0 - n_ion) * radius_change * r2 * hartree_MHz

print(f"B-F bond length (chosen): {bond_angstrom:.2f} angstrom")
print(f"B-F bond length: {bond:.4f} bohr")
print(f"Number of basis functions, BF3: {mol.nao}")
print(f"RHF energy of BF3: {energy:.6f} hartree")
print(f"Rough quadrupole moment Q of boron-11: {Q_barn:.2f} barn")
print(f"Q in atomic units: {Q:.4e} bohr^2")
print(f"Rough charge radius of boron-11: {radius_fm:.1f} fm")
print(f"Mean square charge radius: {r2:.4e} bohr^2")
print(f"Electron density at B, n(0): {n0:.4f} bohr^-3")
print(f"Raw Hessian H_xx: {hess[0]:.4f} a.u.")
print(f"Raw Hessian H_yy: {hess[1]:.4f} a.u.")
print(f"Raw Hessian H_zz: {hess[2]:.4f} a.u.")
print(f"Trace by finite differences: {trace:.4f} a.u.")
print(f"4 pi n(0): {4 * np.pi * n0:.4f} a.u.")
print(f"Contact term per diagonal element: {contact:.4f} a.u.")
print(f"Electron shell integral, zz: {shell[2]:.4f} a.u.")
print(f"Fluorine nuclei, zz: {nuclear[2]:.4f} a.u.")
print(f"V_zz from shell integral plus nuclei: {shell[2] + nuclear[2]:.4f} a.u.")
print(f"V_xx from finite differences: {V[0]:.4f} a.u.")
print(f"V_yy from finite differences: {V[1]:.4f} a.u.")
print(f"V_zz from finite differences: {V[2]:.4f} a.u.")
print(f"Common shift from the trace: {common:.1f} MHz")
print(f"Quadrupole shift of m=+-3/2: {quarter:.4f} MHz")
print(f"Quadrupole shift of m=+-1/2: {-quarter:.4f} MHz")
print(f"Quadrupole splitting frequency: {splitting:.4f} MHz")
print(f"Common shift / splitting: {common / splitting:.0f} (ratio)")
print(f"False splitting with H_zz as V_zz: {false_splitting:.1f} MHz")
print(f"False / correct splitting: {false_splitting / splitting:.0f} (ratio)")
print(f"n(0) in B3+: {n_ion:.4f} bohr^-3")
print(f"n(0) in BF3 minus B3+: {n0 - n_ion:.4f} bohr^-3")
print(f"Assumed change of mean square radius: {100 * radius_change:.0f} percent")
print(f"Surviving field shift, BF3 minus B3+: {isotope:.3f} MHz")
print(f"n(0) in B4+, Gaussian basis: {n_one:.4f} bohr^-3")
print(f"n(0) in B4+, analytic: {n_one_exact:.4f} bohr^-3")
print(f"Basis error of n(0) in B4+: {100 * (n_one / n_one_exact - 1):.2f} percent")
print(f"Finite-size error of contact energy, fixed 1s density: {size_error:.2e} (relative)")
print(f"Q of p3/2 proton / its mean square radius: {Q_model:.4f} (ratio)")
print("PASS")
```

Output:

```
B-F bond length (chosen): 1.31 angstrom
B-F bond length: 2.4755 bohr
Number of basis functions, BF3: 132
RHF energy of BF3: -323.326798 hartree
Rough quadrupole moment Q of boron-11: 0.04 barn
Q in atomic units: 1.4284e-09 bohr^2
Rough charge radius of boron-11: 2.4 fm
Mean square charge radius: 2.0569e-09 bohr^2
Electron density at B, n(0): 68.0772 bohr^-3
Raw Hessian H_xx: 284.9852 a.u.
Raw Hessian H_yy: 284.9852 a.u.
Raw Hessian H_zz: 285.5124 a.u.
Trace by finite differences: 855.4828 a.u.
4 pi n(0): 855.4836 a.u.
Contact term per diagonal element: 285.1612 a.u.
Electron shell integral, zz: 2.1312 a.u.
Fluorine nuclei, zz: -1.7797 a.u.
V_zz from shell integral plus nuclei: 0.3515 a.u.
V_xx from finite differences: -0.1757 a.u.
V_yy from finite differences: -0.1757 a.u.
V_zz from finite differences: 0.3514 a.u.
Common shift from the trace: 9648.4 MHz
Quadrupole shift of m=+-3/2: 0.8258 MHz
Quadrupole shift of m=+-1/2: -0.8258 MHz
Quadrupole splitting frequency: 1.6515 MHz
Common shift / splitting: 5842 (ratio)
False splitting with H_zz as V_zz: 1341.7 MHz
False / correct splitting: 812 (ratio)
n(0) in B3+: 66.8154 bohr^-3
n(0) in BF3 minus B3+: 1.2618 bohr^-3
Assumed change of mean square radius: 1 percent
Surviving field shift, BF3 minus B3+: 1.788 MHz
n(0) in B4+, Gaussian basis: 38.2668 bohr^-3
n(0) in B4+, analytic: 39.7887 bohr^-3
Basis error of n(0) in B4+: -3.82 percent
Finite-size error of contact energy, fixed 1s density: -2.44e-04 (relative)
Q of p3/2 proton / its mean square radius: -0.4000 (ratio)
PASS
```
